**Crossover between tunnelling and thermal emission from a charge trap**

The program tests the depth x_c = √(B/8m)/(kT), in atomic units, at which a trap of depth B behind a flat barrier of equal height loses its electron equally fast by tunnelling and by thermal emission. Here m is the effective mass, kT the thermal energy, and both processes share one attempt frequency. The tunnelling rate is computed from the complex energy of an outgoing-wave state, and the emission rate from the balance of capture and emission with Fermi occupation. The program asserts that these two rates, each divided by its own attempt frequency, agree at x_c, and that tunnelling leads 1 nm closer to the electrode and emission 1 nm deeper. It also asserts that, at five depths, no path of partial excitation followed by tunnelling has a smaller exponent than the better of the two pure processes. For B = 1.5 eV, m = 0.5 and 300 K the output gives x_c = 6.54 nm, with a lifetime of about 50,000 years there for either process alone at an attempt frequency of 10¹³ per second. Further lines show how the crossover moves with unequal attempt frequencies, a flat electrode, a field, a tunnel oxide and a higher temperature. For a charged empty trap in the field, the Coulomb attraction is counted in emission only, not in tunnelling. The line for lattice relaxation is likewise one-sided: it raises the tunnelling barrier by 0.3 eV, as for a frozen lattice, and leaves emission unchanged. If the phonons must also supply the energy for emission, the crossover can move deeper instead.

## Check in Python

```python
# Result under test: a trap of depth B below a flat barrier top, at distance x
# from an electrode, loses its electron by tunnelling, nu*exp(-2*kappa*x), or by
# thermal emission, nu*exp(-B/kT). For equal nu the two rates are equal at
#     x_c = sqrt(B/(8*m))/kT        (atomic units),  kappa = sqrt(2*m*B).
# m: effective mass, kT: thermal energy, nu: attempt frequency.
# Energies, lengths and masses are in atomic units; nu_hz, rate_c and the times
# are in SI units. Printed quantities carry their unit.
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1

mp.mp.dps = 50
pc = sc.physical_constants
HARTREE_EV = pc["Hartree energy in eV"][0]
NM = 1e-9 / pc["Bohr radius"][0]
SECOND = 1.0 / pc["atomic unit of time"][0]
MV_CM = 1e8 / pc["atomic unit of electric field"][0]
EV = 1.0 / HARTREE_EV
K_EV = sc.k / sc.e
YEAR = sc.year

# Chosen inputs
B = 1.5 * EV
m = 0.5
T = 300.0
kT = K_EV * T * EV
nu_hz = 1e13
well_radius = 0.5 * NM
electrode_edge = 2.0 * EV      # electrode band edge below the barrier top
sigma_cm2 = 1e-15              # capture cross-section
sigma = sigma_cm2 * 1e-4 * (1e9 * NM)**2
field_mv = 0.5
field = field_mv * MV_CM
eps_r = 4.0                    # high-frequency relative permittivity
oxide_t = 3.0 * NM
oxide_extra = 1.0 * EV         # oxide barrier above that of the trap layer
relax = 0.3 * EV               # lattice relaxation energy
T_hot = 358.15

kappa = np.sqrt(2 * m * B)
x_c = np.sqrt(B / (8 * m)) / kT

# --- Tunnelling: decay rate from the complex energy of an outgoing-wave state
ka = brentq(lambda y: y / np.tan(y) + kappa * well_radius,
            np.pi / 2 + 1e-9, np.pi - 1e-9, xtol=1e-15)
well_depth = B + (ka / well_radius)**2 / (2 * m)


def resonance_rate(width):
    """Decay rate -2 Im E of the s state behind a barrier of given width."""
    def mismatch(energy):
        k = mp.sqrt(2 * m * (energy + well_depth))
        kap = mp.sqrt(-2 * m * energy)
        q = mp.sqrt(2 * m * (energy + electrode_edge))
        th = mp.tanh(kap * width)
        outer = (1j * q - kap * th) / (1 - 1j * q * th / kap)
        return k * mp.cot(k * well_radius) - outer
    energy = mp.mpc(-B)
    h = mp.mpf(10)**(-15)
    for _ in range(10):
        value = mismatch(energy)
        energy -= value * h / (mismatch(energy + h) - value)
    assert abs(mismatch(energy)) < mp.mpf(10)**(-40)
    return float(-2 * energy.imag)


rate3, rate5 = resonance_rate(3 * NM), resonance_rate(5 * NM)
slope = np.log(rate3 / rate5) / (2 * NM)
assert abs(slope / (2 * kappa) - 1) < 1e-6
nu_tun = rate3 * np.exp(2 * kappa * 3 * NM)


# --- Thermal emission: capture flux and occupation in equilibrium
def emission_rate(mu, thermal):
    def flux(u):
        energy = u * thermal
        dos = (2 * m)**1.5 * np.sqrt(energy) / (4 * np.pi**2)   # per spin
        speed = np.sqrt(2 * energy / m)
        occupation = 1 / (np.exp(u - mu / thermal) + 1)
        return 2 * dos * sigma * speed * occupation * thermal
    capture = quad(flux, 0, 60, epsabs=0, epsrel=1e-10, limit=200)[0]
    filled_over_empty = 2 * np.exp((mu + B) / thermal)
    return capture / filled_over_empty


nu_th = sigma * m * kT**2 / np.pi**2
emission = emission_rate(-0.6 * EV, kT)
assert abs(emission / emission_rate(-0.9 * EV, kT) - 1) < 1e-7
assert abs(emission / (nu_th * np.exp(-B / kT)) - 1) < 1e-7

# --- Crossover: both normalised rates come from the two direct calculations
thermal_factor = emission / nu_th


def tunnel_factor(width):
    return resonance_rate(width) / nu_tun


assert abs(np.log(tunnel_factor(x_c) / thermal_factor)) < 1e-5
ratio_shallow = tunnel_factor(x_c - NM) / thermal_factor
ratio_deep = thermal_factor / tunnel_factor(x_c + NM)
assert ratio_shallow > 1 and ratio_deep > 1
assert abs(np.log(ratio_shallow) / (2 * kappa * NM) - 1) < 1e-5
assert abs(np.log(ratio_deep) / (2 * kappa * NM) - 1) < 1e-5

# --- Excitation by part of B followed by tunnelling: no interior optimum
excitation = np.linspace(0, B, 4001)
for scale in (0.5, 0.9, 1.0, 1.1, 1.5):
    cost = excitation / kT + 2 * scale * x_c * np.sqrt(2 * m * (B - excitation))
    assert cost.min() >= min(cost[0], cost[-1]) - 1e-9
    if scale == 1.0:
        top = int(np.argmax(cost))
        mixed_energy, mixed_cost = excitation[top], cost[top]
assert abs(mixed_energy / B - 0.75) < 1e-3
assert abs(mixed_cost / (1.25 * B / kT) - 1) < 1e-6

# --- Lifetime at the crossover and the depth emptied by tunnelling in 10 years
rate_c = nu_hz * np.exp(-B / kT)
ten_years = 10 * YEAR
x_ten = np.log(nu_hz * ten_years) / (2 * kappa)
assert abs(nu_hz * tunnel_factor(x_ten) * ten_years - 1) < 1e-4
thermal_loss = -np.expm1(-rate_c * ten_years)

# --- Unequal attempt frequencies
x_unequal = (B / kT + np.log(nu_tun / nu_th)) / (2 * kappa)
assert abs(np.log(resonance_rate(x_unequal) / emission)) < 1e-5


# --- Flat electrode: share of the spherical tail that meets the plane
def plane_share(width):
    distance = well_radius + width
    y = 2 * kappa * distance
    return 0.5 * np.exp(y) * exp1(y)


R = well_radius + x_c
share_direct = quad(lambda s: s * np.exp(-2 * kappa * (np.hypot(R, s) - R))
                    / (2 * (R**2 + s**2)), 0, 3 * R, epsabs=0, limit=300)[0]
assert abs(share_direct / plane_share(x_c) - 1) < 1e-6
x_plane = brentq(lambda x: np.log(nu_tun * plane_share(x) / nu_th)
                 - 2 * kappa * x + B / kT, NM, 15 * NM)


# --- Other barrier shapes: crossover from the numerically integrated action
def crossover(barrier, thermal_exponent, step=None):
    def action(x):
        pieces = [0, x] if step is None else [0, step, x]
        return sum(2 * quad(lambda s: np.sqrt(2 * m * barrier(s, x)), lo, hi)[0]
                   for lo, hi in zip(pieces[:-1], pieces[1:]))
    return brentq(lambda x: action(x) - thermal_exponent, 3.1 * NM, 15 * NM)


x_field = crossover(lambda s, x: B - field * s, B / kT)
closed = 4 * np.sqrt(2 * m) / (3 * field) * (B**1.5 - (B - field * x_field)**1.5)
assert abs(closed / (B / kT) - 1) < 1e-7

pf = minimize_scalar(lambda r: 1 / (eps_r * r) + field * r,
                     bounds=(1, 500), method="bounded").fun
assert abs(pf / (2 * np.sqrt(field / eps_r)) - 1) < 1e-7
x_pf = crossover(lambda s, x: B - field * s, (B - pf) / kT)

# here s is measured from the electrode, so the oxide comes first
x_oxide = crossover(lambda s, x: B + (oxide_extra if s < oxide_t else 0.0),
                    B / kT, step=oxide_t)
kappa_ox = np.sqrt(2 * m * (B + oxide_extra))
assert abs(x_oxide - (x_c - oxide_t * (kappa_ox / kappa - 1))) < 1e-6 * NM

x_relax = crossover(lambda s, x: B + relax, B / kT)
x_hot = crossover(lambda s, x: B, B / (K_EV * T_hot * EV))
assert abs(x_hot * T_hot / (x_c * T) - 1) < 1e-7

# --- Output
print(f"trap depth = barrier height: {B/EV:.2f} eV")
print(f"effective mass: {m:.2f} electron masses")
print(f"temperature: {T:.0f} K")
print(f"thermal energy kT: {kT/EV:.5f} eV")
print(f"common attempt frequency: {nu_hz:.1e} 1/s")
print(f"decay constant kappa: {kappa*NM:.4f} 1/nm")
print(f"density decay constant 2 kappa: {2*kappa*NM:.4f} 1/nm")
print(f"2 kappa from resonance widths: {slope*NM:.4f} 1/nm")
print(f"thermal exponent B/kT: {B/kT:.3f}")
print(f"crossover depth: {x_c/NM:.3f} nm = {10*x_c/NM:.2f} angstrom")
print(f"each single rate at crossover: {rate_c:.3e} 1/s")
print(f"lifetime for one process there: {1/rate_c/YEAR:.3e} years")
print(f"lifetime with both processes: {0.5/rate_c/YEAR:.3e} years")
print(f"tunnel/thermal rate, 1 nm shallower: {ratio_shallow:.3e}")
print(f"thermal/tunnel rate, 1 nm deeper: {ratio_deep:.3e}")
print(f"costliest mixed path, excitation: {mixed_energy/EV:.3f} eV")
print(f"costliest mixed path, exponent: {mixed_cost:.3f}")
print(f"depth with 10-year tunnelling lifetime: {x_ten/NM:.3f} nm")
print(f"thermal loss in 10 years: {thermal_loss:.3e} (fraction)")
print(f"shift per decade of frequency ratio: {np.log(10)/(2*kappa)/NM:.3f} nm")
print("-- sizes of neglected effects --")
print(f"model well radius: {well_radius/NM:.2f} nm")
print(f"model well depth below barrier top: {well_depth/EV:.3f} eV")
print(f"electrode edge below barrier top: {electrode_edge/EV:.2f} eV")
print(f"capture cross-section: {sigma_cm2:.1e} cm2")
print(f"tunnelling attempt frequency, model well: {nu_tun*SECOND:.3e} 1/s")
print(f"thermal attempt frequency, balance: {nu_th*SECOND:.3e} 1/s")
print(f"crossover with these frequencies: {x_unequal/NM:.3f} nm")
print(f"share reaching flat electrode at x_c: {plane_share(x_c):.3e}")
print(f"crossover with frequencies and share: {x_plane/NM:.3f} nm")
print(f"retention field: {field_mv:.2f} MV/cm")
print(f"potential drop over x_c: {field*x_c/EV:.3f} eV")
print(f"crossover with tilted barrier: {x_field/NM:.3f} nm")
print(f"relative permittivity: {eps_r:.1f}")
print(f"Poole-Frenkel lowering: {pf/EV:.3f} eV")
print(f"crossover with tilt, lowering in emission only: {x_pf/NM:.3f} nm")
print(f"tunnel oxide thickness: {oxide_t/NM:.1f} nm")
print(f"extra oxide barrier: {oxide_extra/EV:.2f} eV")
print(f"crossover with oxide, from electrode: {x_oxide/NM:.3f} nm")
print(f"lattice relaxation energy: {relax/EV:.2f} eV")
print(f"crossover with relaxation in tunnelling only: {x_relax/NM:.3f} nm")
print(f"higher temperature: {T_hot:.2f} K")
print(f"crossover at higher temperature: {x_hot/NM:.3f} nm")
print("tests ok")
```

It prints:

```
trap depth = barrier height: 1.50 eV
effective mass: 0.50 electron masses
temperature: 300 K
thermal energy kT: 0.02585 eV
common attempt frequency: 1.0e+13 1/s
decay constant kappa: 4.4368 1/nm
density decay constant 2 kappa: 8.8736 1/nm
2 kappa from resonance widths: 8.8736 1/nm
thermal exponent B/kT: 58.023
crossover depth: 6.539 nm = 65.39 angstrom
each single rate at crossover: 6.326e-13 1/s
lifetime for one process there: 5.013e+04 years
lifetime with both processes: 2.506e+04 years
tunnel/thermal rate, 1 nm shallower: 7.141e+03
thermal/tunnel rate, 1 nm deeper: 7.141e+03
costliest mixed path, excitation: 1.125 eV
costliest mixed path, exponent: 72.528
depth with 10-year tunnelling lifetime: 5.579 nm
thermal loss in 10 years: 1.995e-04 (fraction)
shift per decade of frequency ratio: 0.259 nm
-- sizes of neglected effects --
model well radius: 0.50 nm
model well depth below barrier top: 3.157 eV
electrode edge below barrier top: 2.00 eV
capture cross-section: 1.0e-15 cm2
tunnelling attempt frequency, model well: 2.575e+15 1/s
thermal attempt frequency, balance: 6.751e+10 1/s
crossover with these frequencies: 7.728 nm
share reaching flat electrode at x_c: 7.881e-03
crossover with frequencies and share: 7.172 nm
retention field: 0.50 MV/cm
potential drop over x_c: 0.327 eV
crossover with tilted barrier: 6.960 nm
relative permittivity: 4.0
Poole-Frenkel lowering: 0.268 eV
crossover with tilt, lowering in emission only: 5.643 nm
tunnel oxide thickness: 3.0 nm
extra oxide barrier: 1.00 eV
crossover with oxide, from electrode: 5.666 nm
lattice relaxation energy: 0.30 eV
crossover with relaxation in tunnelling only: 5.969 nm
higher temperature: 358.15 K
crossover at higher temperature: 5.477 nm
tests ok
```
